# Drude's integral for Brewster-angle ellipticity, and profiles it cannot distinguish: verification in Python

```python
"""
Result under test: ellipticity of a thin graded interface at the Brewster angle,
    rho_bar = (pi/lambda) sqrt(e1+e2)/(e2-e1) * eta,
    eta     = integral of (eps-e1)(eps-e2)/eps dz.
e1, e2 : permittivities of the media of incidence and transmission
eps(z) : permittivity in the layer 0 < z < d;  s = z/d
rho    : r_p/r_s, time factor exp(-i omega t), r_p a ratio of magnetic amplitudes
rho_bar: Im(rho) at the angle where Re(rho) = 0
Different profiles with the same eta are compared by solving the wave equations.
Lengths are in nm.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

e1, e2 = 1.0, 2.25
wavelength = 633.0
d = 2.0
k0 = 2 * np.pi / wavelength
theta_b = np.arctan(np.sqrt(e2 / e1))
prefactor = np.pi / wavelength * np.sqrt(e1 + e2) / (e2 - e1)


def linear(s):
    return e1 + (e2 - e1) * s


def reciprocal(s):
    """Permittivity whose inverse is linear in depth."""
    return 1 / (1 / e1 + (1 / e2 - 1 / e1) * s)


def uniform(s):
    return np.sqrt(e1 * e2)


def columnar_parallel(s):
    """In-plane permittivity of columns, two-dimensional Bruggeman mixture."""
    b = (1 - 2 * s) * (e1 - e2)
    return (b + np.sqrt(b * b + 4 * e1 * e2)) / 2


def drude_eta(profile, thickness):
    def integrand(s):
        e = profile(s)
        return (e - e1) * (e - e2) / e
    return thickness * quad(integrand, 0, 1, epsabs=1e-13)[0]


def wave_rho(profile, thickness, theta, normal_profile=None):
    """r_p/r_s by integrating the full wave equations through the layer."""
    normal = profile if normal_profile is None else normal_profile
    kx2 = e1 * np.sin(theta) ** 2
    q1, q2 = np.sqrt(e1 - kx2), np.sqrt(e2 - kx2)

    def rhs(s, y):
        ex, ez = profile(s), normal(s)
        return 1j * k0 * thickness * np.array(
            [ex * y[1], (1 - kx2 / ez) * y[0], y[3], (ex - kx2) * y[2]])

    start = np.array([1, q2 / e2, 1, q2], dtype=complex)
    sol = solve_ivp(rhs, (1, 0), start, method="DOP853", rtol=1e-12, atol=1e-14)
    assert sol.success
    h, ex, ey, u = sol.y[:, -1]
    r_p = (h - ex * e1 / q1) / (h + ex * e1 / q1)
    r_s = (ey - u / q1) / (ey + u / q1)
    return r_p / r_s


def slice_rho(eps_slices, widths, theta):
    """r_p/r_s by Fresnel coefficients and recursion over uniform slices."""
    eps = np.concatenate(([e1], eps_slices, [e2]))
    q = np.sqrt(eps - e1 * np.sin(theta) ** 2)
    fp = (eps[1:] * q[:-1] - eps[:-1] * q[1:]) / (eps[1:] * q[:-1] + eps[:-1] * q[1:])
    fs = (q[:-1] - q[1:]) / (q[:-1] + q[1:])
    r_p, r_s = fp[-1], fs[-1]
    for j in range(len(widths) - 1, -1, -1):
        phase = np.exp(2j * k0 * q[j + 1] * widths[j])
        r_p = (fp[j] + r_p * phase) / (1 + fp[j] * r_p * phase)
        r_s = (fs[j] + r_s * phase) / (1 + fs[j] * r_s * phase)
    return r_p / r_s


def brewster(profile, thickness, normal_profile=None):
    """Angle where Re(rho) = 0, and the ellipticity there."""
    angle = brentq(lambda t: wave_rho(profile, thickness, t, normal_profile).real,
                   theta_b - 0.05, theta_b + 0.05, xtol=1e-14)
    return angle, wave_rho(profile, thickness, angle, normal_profile).imag


# The two wave solvers agree, at the Brewster angle and away from it.
n_slices = 1000
mid = (np.arange(n_slices) + 0.5) / n_slices
widths = np.full(n_slices, d / n_slices)
for profile in (linear, reciprocal):
    for angle in (theta_b, 0.6):
        gap = wave_rho(profile, d, angle) - slice_rho(profile(mid), widths, angle)
        assert abs(gap) < 1e-8

# The combined excess does not depend on where the sharp step is placed.
eta_lin = drude_eta(linear, d)
gammas = []
for plane in (0.0, 0.3, 1.0):
    gamma = lam = 0.0
    for lo, hi, ref in ((0.0, plane, e1), (plane, 1.0, e2)):
        gamma += d * quad(lambda s: linear(s) - ref, lo, hi)[0]
        lam += d * quad(lambda s: 1 / linear(s) - 1 / ref, lo, hi)[0]
    gammas.append(gamma)
    assert abs(gamma + e1 * e2 * lam - eta_lin) < 1e-11
assert abs(gammas[0] - gammas[2]) > 1.0

# Equal integrals from different profiles, and the closed form.
eta_rec = drude_eta(reciprocal, d)
closed = -d * ((e1 + e2) / 2 - e1 * e2 * np.log(e2 / e1) / (e2 - e1))
assert abs(eta_lin - closed) < 1e-11 and abs(eta_rec - closed) < 1e-11
assert abs(linear(0.5) - reciprocal(0.5)) > 0.1

# The lowest integrand sets the thinnest isotropic layer with this integral.
low = minimize_scalar(lambda e: (e - e1) * (e - e2) / e, bounds=(0.2, 6),
                      method="bounded", options={"xatol": 1e-10})
assert abs(low.x - np.sqrt(e1 * e2)) < 1e-5
assert abs(low.fun + (np.sqrt(e2) - np.sqrt(e1)) ** 2) < 1e-10
d_min = eta_lin / low.fun
eta_uni = drude_eta(uniform, d_min)
assert abs(eta_uni - eta_lin) < 1e-9

# Drude's value against the full waves, with the order of the remainders.
rho_drude = prefactor * eta_lin
small = (k0 * d) ** 2
cases = (("linear eps", linear, d, eta_lin),
         ("linear 1/eps", reciprocal, d, eta_rec),
         ("uniform film", uniform, d_min, eta_uni))
results = []
for name, profile, thick, eta in cases:
    angle, value = brewster(profile, thick)
    error = value / (prefactor * eta) - 1
    assert abs(error) < small
    value2 = brewster(profile, 2 * thick)[1]
    error2 = value2 / (2 * prefactor * eta) - 1
    assert abs(error2 / error - 4) < 0.1
    real1 = wave_rho(profile, thick, theta_b).real
    real2 = wave_rho(profile, 2 * thick, theta_b).real
    assert abs(real2 / real1 - 4) < 0.1
    results.append((name, thick, eta, value, error, np.degrees(angle - theta_b)))
shifts = [row[5] for row in results]
assert abs(shifts[0] - shifts[1]) > 0.01 * abs(shifts[0])

# Shuffled slices keep the ellipticity to leading order.
rng = np.random.default_rng(4)
im_ordered = slice_rho(linear(mid), widths, theta_b).imag
im_shuffled = slice_rho(rng.permutation(linear(mid)), widths, theta_b).imag
assert abs(im_shuffled / im_ordered - 1) < 2 * small

# Neglected effect: columnar structure makes the layer uniaxial.
eta_col = d * quad(lambda s: columnar_parallel(s) + e1 * e2 / linear(s) - e1 - e2,
                   0, 1)[0]
rho_col = brewster(columnar_parallel, d, linear)[1]
assert abs(rho_col / (prefactor * eta_col) - 1) < 2 * small

# Neglected effect: an adsorbed film adds its own integral.
e_film, d_film = 1.77, 0.3
eta_film = d_film * (e_film - e1) * (e_film - e2) / e_film
im_film = slice_rho(np.concatenate(([e_film], linear(mid))),
                    np.concatenate(([d_film], widths)), theta_b).imag
assert abs(im_film / (prefactor * (eta_lin + eta_film)) - 1) < 2 * small

# Neglected effect: error in the angle setting.
misset = 0.01
rho_set = wave_rho(linear, d, theta_b)
rho_off = wave_rho(linear, d, theta_b + np.radians(misset))

print(f"eps1, eps2 = {e1:.2f}, {e2:.2f}")
print(f"wavelength = {wavelength:.0f} nm")
print(f"graded thickness d = {d:.2f} nm")
print(f"k0*d = {k0 * d:.5f}, squared = {small:.3e}")
print(f"sharp-step Brewster angle = {np.degrees(theta_b):.4f} deg")
print(f"r_s at that angle, sharp step = {(e1 - e2) / (e1 + e2):.5f}")
print(f"prefactor = {prefactor:.6e} per nm")
print(f"Gamma, step at z=0 = {gammas[0]:.4f} nm")
print(f"Gamma, step at z=d = {gammas[2]:.4f} nm")
print(f"mid-layer eps, linear eps = {linear(0.5):.4f}")
print(f"mid-layer eps, linear 1/eps = {reciprocal(0.5):.4f}")
print(f"uniform film eps = {uniform(0.5):.4f}")
print(f"lowest integrand = {low.fun:.4f}")
print(f"Drude rho_bar = {rho_drude:.6e}")
print(f"|rho_bar| as angle = {np.degrees(np.arctan(abs(rho_drude))):.4f} deg")
for name, thick, eta, value, error, shift in results:
    print(f"{name}: thickness = {thick:.4f} nm, eta = {eta:.6f} nm")
    print(f"  full-wave rho_bar = {value:.6e}")
    print(f"  full-wave/Drude - 1 = {error:.2e}")
    print(f"  Brewster shift = {shift:.3e} deg")
print(f"shuffled/ordered slices - 1 = {im_shuffled / im_ordered - 1:.2e}")
print("Finite thickness, linear eps, full-wave/Drude - 1:")
for thick in (20.0, 50.0, 100.0):
    value = wave_rho(linear, thick, theta_b)
    ratio = value.imag / (prefactor * drude_eta(linear, thick)) - 1
    print(f"  d = {thick:.0f} nm: {ratio:.2e}, Re rho = {value.real:.2e}")
print("  (these three at the sharp-step Brewster angle)")
print(f"columnar layer: eta = {eta_col:.4f} nm")
print(f"  full-wave rho_bar = {rho_col:.4e}")
print(f"  change of eta = {100 * (eta_col / eta_lin - 1):.1f} %")
print(f"adsorbed film: eps = {e_film:.2f}, thickness = {d_film:.2f} nm")
print(f"  added eta = {eta_film:.4f} nm")
print(f"  change of eta = {100 * eta_film / eta_lin:.1f} %")
print(f"angle error = {misset:.2f} deg: Re rho = {rho_off.real:.3e}")
print(f"  change of Im rho = {100 * (rho_off.imag / rho_set.imag - 1):.4f} %")
print("every check passed")
```

It prints:

```
eps1, eps2 = 1.00, 2.25
wavelength = 633 nm
graded thickness d = 2.00 nm
k0*d = 0.01985, squared = 3.941e-04
sharp-step Brewster angle = 56.3099 deg
r_s at that angle, sharp step = -0.38462
prefactor = 7.157772e-03 per nm
Gamma, step at z=0 = -1.2500 nm
Gamma, step at z=d = 1.2500 nm
mid-layer eps, linear eps = 1.6250
mid-layer eps, linear 1/eps = 1.3846
uniform film eps = 1.5000
lowest integrand = -0.2500
Drude rho_bar = -2.366726e-03
|rho_bar| as angle = 0.1356 deg
linear eps: thickness = 2.0000 nm, eta = -0.330651 nm
  full-wave rho_bar = -2.366729e-03
  full-wave/Drude - 1 = 1.39e-06
  Brewster shift = -3.153e-04 deg
linear 1/eps: thickness = 2.0000 nm, eta = -0.330651 nm
  full-wave rho_bar = -2.366749e-03
  full-wave/Drude - 1 = 9.64e-06
  Brewster shift = -1.523e-04 deg
uniform film: thickness = 1.3226 nm, eta = -0.330651 nm
  full-wave rho_bar = -2.366791e-03
  full-wave/Drude - 1 = 2.75e-05
  Brewster shift = -2.682e-04 deg
shuffled/ordered slices - 1 = 4.50e-05
Finite thickness, linear eps, full-wave/Drude - 1:
  d = 20 nm: 3.05e-04, Re rho = 8.63e-04
  d = 50 nm: 1.99e-03, Re rho = 5.45e-03
  d = 100 nm: 8.70e-03, Re rho = 2.28e-02
  (these three at the sharp-step Brewster angle)
columnar layer: eta = -0.4960 nm
  full-wave rho_bar = -3.5501e-03
  change of eta = 50.0 %
adsorbed film: eps = 1.77, thickness = 0.30 nm
  added eta = -0.0626 nm
  change of eta = 18.9 %
angle error = 0.01 deg: Re rho = 2.817e-04
  change of Im rho = 0.0052 %
every check passed
```
